# Spectral exponent of oxide-trap noise from a non-uniform trap profile

A depth gradient of the trap density in a gate dielectric changes the noise spectrum from $1/f$ to $1/f^{g}$. The derivation below links $g$ to the gradient, finds the amplitude, and shows how an energy gradient makes $g$ depend on the oxide field.

## Premises and conventions

Let $x$ be the depth into the dielectric, measured from the channel interface. The frequency is $f$, with $\omega=2\pi f$, and spectra are one-sided (defined for $f>0$). The elementary charge $q$ is positive.

1. **Traps.** Traps occupy $0<x<d$. Each holds zero or one electron, acts independently of the others, and exchanges electrons with the channel alone. The bias is constant and the fluctuations are stationary.
2. **Tunnelling.** The exchange is elastic. A trap at energy $E$ captures at the rate $\Gamma P$ and emits at the rate $\Gamma(1-P)$, where
$$P(E)=\frac{1}{1+e^{(E-E_F)/k_BT}},\qquad \Gamma=\frac1\tau,\qquad \tau=\tau_0e^{x/\lambda}.$$
Here $E_F$ is the channel Fermi level. The attenuation length $\lambda$ and the time $\tau_0$ do not depend on $x$, $E$ or the field.
3. **Field.** The electrostatic potential $\psi$ in the dielectric has the uniform slope $F=d\psi/dx$, so $F>0$ means that the potential rises toward the gate. The dielectric conduction-band edge is therefore $E_C(x)=E_C(0)-qFx$.
4. **Trap density.** Let $\varepsilon=E-E_C(x)$ be the trap energy relative to the local band edge. The density per volume and energy is
$$D=D_0\,e^{\xi x+\beta(\varepsilon-\varepsilon_0)},\qquad \varepsilon_0=E_F-E_C(0).$$
Thus $D_0$ is the density at the interface and at the Fermi level. The exponential form holds at all energies that contribute to the noise.

## Step 1: active density at the Fermi level

From the definitions of $\varepsilon$ and $\varepsilon_0$,
$$\varepsilon-\varepsilon_0=(E-E_F)+qFx .$$
Inserting this into the density gives
$$D=D_0\,e^{\eta x}\,e^{\beta(E-E_F)},\qquad \eta=\xi+q\beta F .$$

Along the line $E=E_F$, the depth slope of $\ln D$ is $\eta$. The field adds $q\beta F$ because the Fermi level meets traps of a different $\varepsilon$ at each depth. Reversing $F$ reverses the sign of this term.

## Step 2: spectrum of one trap

Let $p(t)$ be the probability that the trap is filled. The two rates give
$$\frac{dp}{dt}=\Gamma P(1-p)-\Gamma(1-P)p=\Gamma(P-p).$$

The stationary value is $p=P$. If the trap is filled at time zero, it is filled at $t>0$ with probability $P+(1-P)e^{-t/\tau}$. The occupancy autocovariance is therefore
$$C(t)=P\left[P+(1-P)e^{-t/\tau}\right]-P^2=P(1-P)e^{-t/\tau}.$$

By the Wiener–Khinchin theorem, the one-sided spectrum is
$$S_1(f)=4\int_0^\infty C(t)\cos(\omega t)\,dt=4P(1-P)\frac{\tau}{1+\omega^2\tau^2}.$$

## Step 3: sum over traps

Independent fluctuations have additive spectra. For the total number $N$ of trapped electrons under a gate area $A$,
$$\frac{S_N}{A}=4D_0\left[\int_{-\infty}^{\infty}e^{\beta(E-E_F)}P(1-P)\,dE\right]\left[\int_0^d e^{\eta x}\frac{\tau}{1+\omega^2\tau^2}\,dx\right].$$

The integrals separate because $\tau$ depends on depth but not on energy.

## Step 4: energy integral

Set $b=\beta k_BT$ and use $s=P$ as the variable. Then $e^{(E-E_F)/k_BT}=(1-s)/s$ and $dE=-k_BT\,ds/[s(1-s)]$. The factor $P(1-P)$ cancels, and reversing the limits absorbs the minus sign:
$$k_BT\int_0^1 s^{-b}(1-s)^b\,ds=k_BT\,\Gamma_E(1-b)\,\Gamma_E(1+b)=k_BT\,K,\qquad K=\frac{\pi b}{\sin\pi b}.$$

Here $\Gamma_E$ is Euler's gamma function. The last step uses $\Gamma_E(1+b)=b\,\Gamma_E(b)$ and the reflection formula. Convergence requires $|b|<1$, and $K=1$ in the limit $b\to0$.

## Step 5: depth integral

Set $a=\eta\lambda$ and $u=\omega\tau$. Since $\tau=\tau_0e^{x/\lambda}$,
$$dx=\lambda\frac{du}{u},\qquad e^{\eta x}=\left(\frac{u}{\omega\tau_0}\right)^a .$$

The depth integral becomes
$$\frac{\lambda}{\omega}(\omega\tau_0)^{-a}\int_{u_1}^{u_2}\frac{u^a}{1+u^2}\,du,\qquad u_1=\omega\tau_0,\quad u_2=\omega\tau_0e^{d/\lambda}.$$

First extend the limits to $0$ and $\infty$. The integrand behaves as $u^a$ near zero and as $u^{a-2}$ at large $u$, so the integral converges for $|a|<1$. With $s=u^2/(1+u^2)$,
$$I=\int_0^\infty\frac{u^a}{1+u^2}\,du=\frac12\int_0^1s^{(a-1)/2}(1-s)^{-(a+1)/2}\,ds .$$

This is half a beta function, and the reflection formula gives
$$I=\frac12\Gamma_E\!\left(\frac{1+a}{2}\right)\Gamma_E\!\left(\frac{1-a}{2}\right)=\frac{\pi}{2\cos(\pi a/2)} .$$

The extension added two pieces. Below $u_1$ the integrand is less than $u^a$, and above $u_2$ it is less than $u^{a-2}$. The relative change caused by the extension is therefore less than
$$\delta=\frac1I\left[\frac{u_1^{1+a}}{1+a}+\frac{u_2^{a-1}}{1-a}\right].$$

For fixed $|a|<1$, this bound tends to zero when $u_1\to0$ and $u_2\to\infty$. The power law thus applies at frequencies for which $\omega\tau_0\ll1\ll\omega\tau_0e^{d/\lambda}$, with an amplitude error bounded by $\delta$.

## Result

Combining the factors and using $\omega=2\pi f$,
$$\boxed{\frac{S_N}{A}=\frac{k_BT\,\lambda D_0K}{f}\,\frac{(\omega\tau_0)^{-a}}{\cos(\pi a/2)}\propto\frac1{f^{g}}}$$
with
$$\boxed{g=1+\lambda(\xi+q\beta F),\qquad |g-1|<1.}$$

Any signal that is a frequency-independent constant times $N(t)$ has the same exponent.

The amplitude has a local reading. Define the depth at which $\omega\tau=1$:
$$x_\omega=\lambda\ln\frac{1}{\omega\tau_0}.$$
Then $(\omega\tau_0)^{-a}=e^{\eta x_\omega}$, and
$$\frac{S_N}{A}=\frac{k_BT\,\lambda K}{f\cos(\pi a/2)}\,D_0e^{\eta x_\omega}.$$

The factor $1/\cos(\pi a/2)$ compares the graded film with a depth-uniform one that has the same $K$ and the same active density as the graded film has at $x_\omega$. Lower frequencies correspond to larger $x_\omega$. An active density that falls with depth therefore gives $g<1$, and one that rises gives $g>1$.

## Illustration: nitrogen piled up at the interface

Consider a model nitrided SiO$_2$ film in which the active trap density follows the nitrogen and falls away from the channel interface. The given exponent is $g=$ 0.8 at a field $F_1=$ 0.1 V/nm. The temperature is 300 K, and the amplitude is evaluated at $f=$ 10 Hz. The remaining parameters are assumed:

| Assumed model parameter | Value |
|---|---|
| attenuation length $\lambda$ | 0.1 nm |
| time constant at the interface $\tau_0$ | 10⁻¹⁰ s |
| depth of the trap layer $d$ | 3 nm |
| energy slope $\beta$ | 2 eV$^{-1}$ |
| density $D_0$ at $F_1$ | 10¹⁹ cm$^{-3}$ eV$^{-1}$ |

**Depth slope.** The exponent gives $a=g-1=$ −0.200, so
$$\eta=\frac{g-1}{\lambda}.$$
Its value is −2.00 nm$^{-1}$. The active density falls by a factor $e$ over 0.500 nm. Removing the field term leaves $\xi=\eta-q\beta F_1=$ −2.20 nm$^{-1}$.

**Amplitude.** At the chosen frequency, $x_\omega=$ 1.89 nm, which lies within the trap layer. The active density there is 2.29 × 10¹⁷ cm$^{-3}$ eV$^{-1}$. The two correction factors are $1/\cos(\pi a/2)=$ 1.051 and $K=$ 1.004. The result is
$S_N/A=$ 6.25 × 10⁶ cm$^{-2}$ Hz$^{-1}$.
The bound on the relative change from the finite layer depth is $\delta=$ 1.0 × 10⁻⁶.

**Field dependence.** Let the field rise to $F_2=$ 0.3 V/nm. With $\lambda$, $\xi$ and $\beta$ unchanged, the exponent shifts by
$$\Delta g=q\lambda\beta(F_2-F_1).$$
This equals 0.0400, so the new exponent is $g=$ 0.840. With positive $\beta$, the larger field makes the active profile less steep and brings the model spectrum closer to $1/f$.